# Linear-Parabolic Depth Law for Radical Damage in Porous Low-k Films: a program that tests the result

```python
"""
Result under test: depth L of damage by neutral plasma radicals alone
(no ions or ultraviolet photons) in a porous low-k film obeys
    L^2 + A L = B (t + tau),  A = 2 D (1/k + 1/h),  B = 2 D C / N
for a sharp front, C/N << 1 and no radical loss in the damaged layer.
D: diffusivity; k: front reaction velocity; h: entry velocity;
C: equilibrium radical density per film volume; N: radicals consumed per
film volume; tau: time equivalent of earlier damage.
Also tested: an integral identity and bounds for the full moving-boundary
problem, the law with first-order wall loss (rate r, length sqrt(D/r)),
and the depth law when the reaction is spread through the film volume.
"""
import numpy as np
from scipy.integrate import solve_ivp, trapezoid
from scipy.linalg import solve_banded
from scipy.optimize import brentq


def coefficients(D, k, h, C, N):
    return 2 * D * (1 / k + 1 / h), 2 * D * C / N


def depth_law(t, A, B, tau=0.0):
    return -A / 2 + np.sqrt(A**2 / 4 + B * (t + tau))


def time_with_loss(L, D, k, h, C, N, r):
    lam = np.sqrt(D / r)
    return N / C * ((1 / k + 1 / h) * lam * np.sinh(L / lam)
                    + (lam**2 / D + D / (h * k)) * (np.cosh(L / lam) - 1))


# ---- full moving-boundary problem on the scaled coordinate s = x/L ----
def moving_front(D, k, h, C, N, L_start, times, n=120):
    s = np.linspace(0, 1, n + 1)
    ds = s[1]

    def rhs(t, y):
        c, L = y[:-1], y[-1]
        speed = k * c[-1] / N
        slope0 = L * h * (c[0] - C) / D
        slope1 = -L * (N + c[-1]) * speed / D
        ext = np.concatenate(([c[1] - 2 * ds * slope0], c,
                              [c[-2] + 2 * ds * slope1]))
        second = (ext[2:] - 2 * c + ext[:-2]) / ds**2
        first = (ext[2:] - ext[:-2]) / (2 * ds)
        return np.append(D * second / L**2 + s * speed / L * first, speed)

    y0 = np.append(np.zeros(n + 1), L_start)
    sol = solve_ivp(rhs, (0, times[-1]), y0, method="BDF",
                    t_eval=times, rtol=1e-7, atol=1e-9)
    assert sol.success
    return s, sol.y[:-1].T, sol.y[-1]


D1, k1, h1, C1 = 1.0, 1.0, 5.0, 1.0
N1, start1 = 5.0, 0.5
times1 = np.array([1.0, 5.0, 15.0, 40.0])
s, profiles, depths1 = moving_front(D1, k1, h1, C1, N1, start1, times1)
A1, B1 = coefficients(D1, k1, h1, C1, N1)
eps1 = C1 / N1
identity_error = 0.0
stored_share = []
for t, c, L in zip(times1, profiles, depths1):
    growth = L**2 + A1 * L - start1**2 - A1 * start1
    stored = trapezoid((s * L + D1 / h1) * c, s * L)
    residual = N1 * growth / 2 + stored - D1 * C1 * t
    identity_error = max(identity_error, abs(residual) / (D1 * C1 * t))
    stored_share.append(stored / (D1 * C1 * t))
    assert c.min() > -1e-6 and c.max() < C1
    assert growth < B1 * t
    assert growth > B1 * t - eps1 * (L**2 + 2 * D1 * L / h1)
assert identity_error < 5e-4
assert min(stored_share) > 10 * identity_error

N2, start2 = 100.0, 1e-3
times2 = np.array([20.0, 100.0, 300.0, 800.0])
s, profiles2, depths2 = moving_front(D1, k1, h1, C1, N2, start2, times2)
A2, B2 = coefficients(D1, k1, h1, C1, N2)
tau2 = (start2**2 + A2 * start2) / B2
law2 = depth_law(times2, A2, B2, tau2)
law_error = np.max(np.abs(depths2 / law2 - 1))
assert law_error < C1 / N2
exponent_pde = times2 * k1 * profiles2[:, -1] / N2 / depths2
exponent_law = (depths2 + A2) / (2 * depths2 + A2)
exponent_error = np.max(np.abs(exponent_pde - exponent_law))
assert exponent_error < 0.02


# ---- quasi-steady transport with wall loss, discretized directly ----
def front_density(L, D, k, h, C, r, n=2000):
    dx = L / n
    ab = np.zeros((3, n + 1))
    ab[0, 1:] = 1.0
    ab[2, :-1] = 1.0
    ab[0, 1] = 2.0
    ab[2, -2] = 2.0
    ab[1] = -2.0 - r * dx**2 / D
    ab[1, 0] -= 2 * dx * h / D
    ab[1, -1] -= 2 * dx * k / D
    b = np.zeros(n + 1)
    b[0] = -2 * dx * h * C / D
    return solve_banded((1, 1), ab, b)[-1]


def numeric_time(L, D, k, h, C, N, r):
    nodes, weights = np.polynomial.legendre.leggauss(20)
    points = L * (nodes + 1) / 2
    slowness = [N / (k * front_density(p, D, k, h, C, r)) for p in points]
    return L / 2 * np.dot(weights, slowness)


loss_error = 0.0
for L in (0.3, 1.0, 4.0):
    plain = (L**2 + A1 * L) / B1
    assert abs(numeric_time(L, D1, k1, h1, C1, N1, 0.0) / plain - 1) < 1e-5
    for r in (0.1, 1.0):
        num = numeric_time(L, D1, k1, h1, C1, N1, r)
        ref = time_with_loss(L, D1, k1, h1, C1, N1, r)
        loss_error = max(loss_error, abs(num / ref - 1))
assert loss_error < 1e-4
late_ratio = (numeric_time(9.0, D1, k1, h1, C1, N1, 1.0)
              / numeric_time(8.0, D1, k1, h1, C1, N1, 1.0))
assert abs(late_ratio / np.e - 1) < 5e-3


# ---- volume reaction with equal diffusivity; depth in units of ell ----
def volume_reaction(checks, X=18.0, n=900, dt=0.02):
    x = np.linspace(0, X, n + 1)
    dx = x[1]
    m = np.ones(n + 1)

    def radicals(m):
        ab = np.ones((3, n - 1))
        ab[1] = -2 - dx**2 * m[1:-1]
        b = np.zeros(n - 1)
        b[0] = -1.0
        return np.concatenate(([1.0], solve_banded((1, 1), ab, b), [0.0]))

    wanted = {int(round(t / dt)): t for t in checks}
    out = []
    for step in range(1, max(wanted) + 1):
        c = radicals(m)
        c_next = radicals(m * np.exp(-dt * c))
        m = m * np.exp(-dt * (c + c_next) / 2)
        if step in wanted:
            out.append(trapezoid(1 - m, x))
    return np.array(out)


doses = np.array([0.1, 2.0, 10.0, 30.0])
volume_depth = volume_reaction(doses)
volume_law = np.sqrt(2 * (doses - 1 + np.exp(-doses)))
assert np.max(np.abs(volume_depth / volume_law - 1)) < 2e-3
naive_depth = depth_law(doses, 2.0, 2.0)
assert abs(volume_depth[-1]**2 - 2 * doses[-1] + 2) < 0.05
assert volume_depth[-1] - naive_depth[-1] > 0.5

# ---- worked example, SI inside, nm and s in print ----
# Illustrative values: the sharp front assumes that the undamaged film is
# nearly closed to radicals, and both loss rates assume very inert pore walls.
D, k, h, C, N = 1e-7, 2.0, 100.0, 3e19, 1.5e28
nm = 1e-9
A, B = coefficients(D, k, h, C, N)
print("TESTS (dimensionless)")
print(f"C/N=0.2: largest relative identity error = {identity_error:.1e}")
print(f"C/N=0.2: stored term / (D C t), first and last time = "
      f"{stored_share[0]:.4f}, {stored_share[-1]:.4f}")
print(f"C/N=0.01: largest relative depth error of law = {law_error:.1e}")
print(f"C/N=0.01: largest exponent error = {exponent_error:.1e}")
print(f"wall loss: largest relative time error = {loss_error:.1e}")
print(f"late time ratio for one added loss length = {late_ratio:.4f}")
print("volume reaction: dose, numeric L/ell, formula, linear-parabolic")
for row in zip(doses, volume_depth, volume_law, naive_depth):
    print("  {:5.1f}  {:.4f}  {:.4f}  {:.4f}".format(*row))
print("EXAMPLE INPUTS")
print(f"D = {D:.1e} m^2/s, k = {k:.1f} m/s, h = {h:.1f} m/s")
print(f"C = {C:.1e} m^-3, N = {N:.1e} m^-3, C/N = {C / N:.1e}")
print("EXAMPLE RESULTS")
print(f"D/k = {D / k / nm:.2f} nm, D/h = {D / h / nm:.2f} nm")
print(f"A = {A / nm:.2f} nm, B = {B / nm**2:.2f} nm^2/s")
print(f"initial rate B/A = {B / A / nm:.3f} nm/s")
print(f"time at which L = A: {2 * A**2 / B:.2f} s")
loss_rates = (1e5, 1e7)
for r in loss_rates:
    print(f"loss rate r = {r:.1e} 1/s: length = {np.sqrt(D / r) / nm:.1f} nm")
print("t (s), L no loss (nm), exponent, L weak loss (nm), L strong loss (nm)")
for t in (5.0, 20.0, 60.0, 240.0):
    L = depth_law(t, A, B)
    with_loss = [brentq(lambda z: time_with_loss(z * nm, D, k, h, C, N, r) - t,
                        1e-6, 1000.0) for r in loss_rates]
    assert with_loss[1] < with_loss[0] < L / nm
    print(f"  {t:5.0f}  {L / nm:.2f}  {(L + A) / (2 * L + A):.3f}"
          f"  {with_loss[0]:.2f}  {with_loss[1]:.2f}")
print(f"diffusion time L^2/D at 240 s = {L**2 / D:.2e} s")
old = 20 * nm
tau = (old**2 + A * old) / B
after = depth_law(20.0, A, B, tau)
print(f"earlier damage = {old / nm:.1f} nm, tau = {tau:.2f} s")
print(f"depth after 20 s more = {after / nm:.2f} nm, "
      f"added = {(after - old) / nm:.2f} nm")
print("all good")
```

It prints:

```
TESTS (dimensionless)
C/N=0.2: largest relative identity error = 2.4e-06
C/N=0.2: stored term / (D C t), first and last time = 0.1966, 0.0618
C/N=0.01: largest relative depth error of law = 2.0e-03
C/N=0.01: largest exponent error = 5.9e-03
wall loss: largest relative time error = 4.7e-07
late time ratio for one added loss length = 2.7189
volume reaction: dose, numeric L/ell, formula, linear-parabolic
    0.1  0.0984  0.0984  0.0954
    2.0  1.5069  1.5069  1.2361
   10.0  4.2426  4.2427  3.5826
   30.0  7.6157  7.6158  6.8102
EXAMPLE INPUTS
D = 1.0e-07 m^2/s, k = 2.0 m/s, h = 100.0 m/s
C = 3.0e+19 m^-3, N = 1.5e+28 m^-3, C/N = 2.0e-09
EXAMPLE RESULTS
D/k = 50.00 nm, D/h = 1.00 nm
A = 102.00 nm, B = 400.00 nm^2/s
initial rate B/A = 3.922 nm/s
time at which L = A: 52.02 s
loss rate r = 1.0e+05 1/s: length = 1000.0 nm
loss rate r = 1.0e+07 1/s: length = 100.0 nm
t (s), L no loss (nm), exponent, L weak loss (nm), L strong loss (nm)
      5  16.83  0.876  16.83  16.76
     20  51.96  0.748  51.95  50.54
     60  112.10  0.656  111.98  102.75
    240  263.01  0.581  261.89  203.08
diffusion time L^2/D at 240 s = 6.92e-07 s
earlier damage = 20.0 nm, tau = 6.10 s
depth after 20 s more = 63.20 nm, added = 43.20 nm
all good
```
